# Static or High-Frequency Screening for Excitons in GaAs and LiF: a numerical check

```python
# RESULT UNDER TEST
# The phonon-exchange part of the electron-hole kernel, averaged over a 1s
# exciton, is a fraction f of its static value, with
#   lam/(lam+4) <= f <= 1 - 4/(1+sqrt(1+lam))**2 <= lam/(lam+1).
# For this kernel average alone, with the gap held fixed and the 1s state frozen,
# static screening is the better constant if f > 1/2, high-frequency if f < 1/2.
# Orbital relaxation and polaron shifts of the gap move this crossover.
# SYMBOLS
#   lam  : LO-phonon energy / exciton binding energy
#   s    : m_hole/(m_electron+m_hole)
#   F    : lattice reduction of the binding (from polaron edges), full one-phonon
#          order, divided by its value for infinitely fast phonons
# Scaled units: energy = exciton Rydberg, length = exciton Bohr radius.
# Material parameters are rough typical values.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize

RYDBERG = const.value("Rydberg constant times hc in eV")
BOHR_NM = const.value("Bohr radius") * 1e9
KB = const.value("Boltzmann constant in eV/K")

# ---------- dielectric function: pole form against the oscillator form ----------
w, wl, e0, ei = sp.symbols("w w_L e_0 e_i", positive=True)
wt2 = wl**2 * ei / e0
oscillator = ei + (e0 - ei) * wt2 / (wt2 - w**2)
pole = 1 / ei + (1 / ei - 1 / e0) * wl**2 / (w**2 - wl**2)
assert sp.simplify(1 / oscillator - pole) == 0


# ---------- energy denominators: exact diagonalization of a small model ----------
def toy_ground(hole_sign, g, omega, attraction, te, th):
    """Two electron levels, two hole levels, one boson mode (up to 3 quanta)."""
    nb = 4
    one, flip = np.eye(2), np.array([[0.0, 1.0], [1.0, 0.0]])
    lower = np.diag(np.sqrt(np.arange(1, nb)), 1)
    vacuum = np.zeros((nb, nb))
    vacuum[0, 0] = 1.0
    pair = np.kron(np.diag(te), one) + np.kron(one, np.diag(th))
    bind = np.zeros((4, 4))
    bind[0, 3] = bind[3, 0] = -attraction
    move = np.kron(flip, one) + hole_sign * np.kron(one, flip)
    ham = (np.kron(pair, np.eye(nb)) + np.kron(bind, vacuum)
           + omega * np.kron(np.eye(4), lower.T @ lower)
           + g * np.kron(move, lower + lower.T))
    return np.linalg.eigvalsh(ham)[0]


g_toy, om_toy, att = 0.01, 0.8, 2.0
te, th = (0.3, 0.7), (0.6, 0.2)
e_toy = te[0] + th[0] - att
exact_exchange = 0.5 * (toy_ground(-1, g_toy, om_toy, att, te, th)
                        - toy_ground(1, g_toy, om_toy, att, te, th))
formula_exchange = g_toy**2 * (1 / (om_toy + te[1] + th[0] - e_toy)
                               + 1 / (om_toy + te[0] + th[1] - e_toy))
assert abs(exact_exchange / formula_exchange - 1) < 2e-3

# ---------- kernel fraction f by quadrature over both momenta ----------
log_k = np.arange(-14, 14.01, 0.1)[:, None]
node, weight = np.polynomial.legendre.leggauss(160)
v = 2.0 * (node + 1)
gap_log = v**2                      # log of the ratio of the two momenta
k_small = np.exp(log_k)
k_large = np.exp(log_k + gap_log)
measure = ((k_small * k_large)**2 / ((1 + k_small**2) * (1 + k_large**2))**2
           * -np.log(np.tanh(gap_log / 2)) * 2 * v * 2.0 * weight)
measure = measure / measure.sum()


def kernel_fraction(lam, s):
    first = lam / (lam + 1 + s * k_small**2 + (1 - s) * k_large**2)
    second = lam / (lam + 1 + s * k_large**2 + (1 - s) * k_small**2)
    return float(np.sum(measure * 0.5 * (first + second)))


def closed_heavy(lam):
    return 1 - 4 / (1 + np.sqrt(1 + lam))**2


mean_k2 = float(np.sum(measure * 0.5 * (k_small**2 + k_large**2)))
assert abs(mean_k2 - 3) < 1e-3
for lam in (0.03, 0.5, 2.0, 6.0, 40.0):
    assert abs(kernel_fraction(lam, 1.0) - closed_heavy(lam)) < 1e-5
    for s in (0.5, 0.7, 0.9):
        f = kernel_fraction(lam, s)
        assert lam / (lam + 4) < f < closed_heavy(lam) < lam / (lam + 1)
        assert f >= kernel_fraction(lam, 0.5) - 1e-12
cross_equal = brentq(lambda x: kernel_fraction(x, 0.5) - 0.5, 0.5, 10)
cross_heavy = brentq(lambda x: kernel_fraction(x, 1.0) - 0.5, 0.5, 10)
assert abs(cross_heavy - (8 - 4 * np.sqrt(2))) < 1e-4
assert cross_heavy < cross_equal < 4


# ---------- full one-phonon energy with radial Green functions ----------
def bessel_table(lmax, x):
    """Spherical Bessel functions j_0..j_lmax from downward ratios."""
    table = np.ones((lmax + 1, x.size))
    ratio = np.zeros_like(x)
    for l in range(max(lmax, int(x.max())) + 40, 0, -1):
        ratio = 1 / ((2 * l + 1) / x - ratio)
        if l <= lmax:
            table[l] = ratio
    table[0] = np.sin(x) / x
    return np.cumprod(table, axis=0)


def phonon_sources(q, s, r):
    """Partial waves of (exp(i s q.r) - exp(-i (1-s) q.r)) times the 1s state."""
    lmax = int(8 * max(s, 1 - s) * q) + 10
    sign = (-1.0)**np.arange(lmax + 1)[:, None]
    waves = bessel_table(lmax, s * q * r) - sign * bessel_table(lmax, (1 - s) * q * r)
    return waves * 2 * r * np.exp(-r)


def green_average(source, l, shift, r, h):
    band = np.empty((2, r.size))
    band[0] = -1 / h**2
    band[1] = 2 / h**2 + l * (l + 1) / r**2 - 2 / r + 1 + shift
    return h * np.dot(source, solveh_banded(band, source, check_finite=False))


def full_share(lam, s, h, q_max, n_q):
    r = h * np.arange(1, int(round(16 / h)))
    x, wx = np.polynomial.legendre.leggauss(n_q)
    u = 0.5 * (x + 1)
    total = 0.0
    for q, wq in zip(q_max * u**2, wx * q_max * u):
        response = sum((2 * l + 1) * green_average(src, l, lam + s * (1 - s) * q**2, r, h)
                       for l, src in enumerate(phonon_sources(q, s, r)))
        free = 1 / (lam + s * q**2) + 1 / (lam + (1 - s) * q**2)
        total += wq * (free - response)
    return lam / np.pi * total


r_test = 0.01 * np.arange(1, 1600)
src_test = phonon_sources(3.0, 0.7, r_test)
strength = sum((2 * l + 1) * 0.01 * np.dot(c, c) for l, c in enumerate(src_test))
assert abs(strength - (2 - 2 / (1 + 9 / 4)**2)) < 1e-3
ground = 2 * r_test * np.exp(-r_test)
assert abs(0.5 * green_average(ground, 0, 0.5, r_test, 0.01) - 1) < 2e-3
share_fast = full_share(100.0, 0.5, 0.005, 40.0, 40)
assert abs(share_fast - 1) < 0.03   # remaining retardation at finite lam


# ---------- Feynman variational energy of a free polaron (in LO quanta) ----------
def feynman_energy(alpha):
    x, wx = np.polynomial.legendre.leggauss(100)
    y, wy = 3 * (x + 1), 3 * wx
    t = y**2

    def energy(p):
        ww = np.exp(p[0])
        vv = ww + np.exp(p[1])
        path = ww**2 * t + (vv**2 - ww**2) / vv * (1 - np.exp(-vv * t))
        integral = np.sum(wy * 2 * y * np.exp(-t) / np.sqrt(path))
        return 0.75 * (vv - ww)**2 / vv - alpha * vv / np.sqrt(np.pi) * integral

    return minimize(energy, [0.7, 0.5], method="Nelder-Mead",
                    options={"xatol": 1e-5, "fatol": 1e-9, "maxiter": 2000}).fun


assert -0.1 * 1.01 < feynman_energy(0.1) < -0.1 + 1e-5

print(f"Weighted mean of k^2 (scaled): {mean_k2:.4f}")
print(f"Crossover LO/binding ratio, one mass infinite: {cross_heavy:.3f}")
print(f"Crossover LO/binding ratio, equal masses: {cross_equal:.3f}")
print(f"Full share F at ratio 100, equal masses: {share_fast:.4f}")

# name: m_e, m_h, eps_inf, eps_0, LO energy (eV), lattice constant (nm), m_h range
materials = {
    "GaAs": (0.067, 0.30, 10.9, 12.9, 0.036, 0.565, (0.08, 0.50)),
    "LiF": (0.70, 3.0, 1.93, 9.0, 0.080, 0.403, (1.0, 10.0)),
}
for name, (me, mh, eps_i, eps_0, lo, lattice, mh_range) in materials.items():
    mu, s = me * mh / (me + mh), mh / (me + mh)
    beta, x = 1 / eps_i - 1 / eps_0, eps_i / eps_0
    ry_i, ry_0 = RYDBERG * mu / eps_i**2, RYDBERG * mu / eps_0**2
    lam_i, lam_0 = lo / ry_i, lo / ry_0
    f_i, f_0 = kernel_fraction(lam_i, s), kernel_fraction(lam_0, s)

    def mismatch(eps):
        return 1 / eps - 1 / eps_i + beta * kernel_fraction(lo * eps**2 / (RYDBERG * mu), s)

    scan = np.sign([mismatch(e) for e in np.linspace(eps_i, eps_0, 60)])
    assert np.count_nonzero(np.diff(scan)) == 1
    eps_star = brentq(mismatch, eps_i, eps_0)
    lam_range = [lo * eps_i**2 * (me + m) / (RYDBERG * me * m) for m in mh_range]

    coarse = full_share(lam_i, s, 0.02, 16.0, 28)
    share = full_share(lam_i, s, 0.01, 24.0, 40)
    assert abs(share - coarse) < 0.02
    alpha_e = beta * np.sqrt(RYDBERG * me / lo)
    alpha_h = beta * np.sqrt(RYDBERG * mh / lo)
    edge_weak = (alpha_e + alpha_h) * lo
    edge_feyn = -(feynman_energy(alpha_e) + feynman_energy(alpha_h)) * lo
    binding = ry_i * (1 - 2 * share * (1 - x))
    line_full = -binding - edge_weak
    line_static = -ry_0 - edge_weak
    plasmon = const.hbar / const.e * np.sqrt(
        32 / (lattice * 1e-9)**3 * const.e**2 / (const.epsilon_0 * const.m_e))
    lag = 1 - kernel_fraction(plasmon / ry_i, s)
    phonons = 1 / np.expm1(lo / (KB * 300))

    if name == "GaAs":
        assert min(lam_i, lam_0, *lam_range) > 4 and min(f_i, f_0) > 0.5
        assert abs(binding - ry_0) < abs(binding - ry_i)
        assert abs(line_full - line_static) < abs(line_full + ry_i)
    else:
        assert max(lam_i, lam_0, *lam_range) < cross_heavy and max(f_i, f_0) < 0.5
        assert line_full < -ry_i < -ry_0 - edge_feyn
        assert abs(line_full + ry_i) < abs(line_full - line_static)

    unit, c = ("meV", 1e3) if name == "GaAs" else ("eV", 1.0)
    print(f"{name} inputs: m_e {me}, m_h {mh} (m0); eps_inf {eps_i}, eps_0 {eps_0}")
    print(f"{name} inputs: LO energy {lo*c:.3g} {unit}; lattice constant {lattice} nm")
    print(f"{name} reduced mass {mu:.4f} m0; s {s:.3f}")
    print(f"{name} binding with eps_inf: {ry_i*c:.3f} {unit}")
    print(f"{name} binding with eps_0: {ry_0*c:.3f} {unit}")
    print(f"{name} LO/binding ratio: {lam_i:.4f} (eps_inf), {lam_0:.3f} (eps_0)")
    print(f"{name} kernel fraction f: {f_i:.4f} (eps_inf 1s), {f_0:.4f} (eps_0 1s)")
    print(f"{name} bounds on f (eps_inf 1s): {lam_i/(lam_i+4):.4f} to {closed_heavy(lam_i):.4f}")
    print(f"{name} self-consistent constant eps*: {eps_star:.3f}")
    print(f"{name} ratio for m_h = {mh_range[0]}, {mh_range[1]} m0: "
          f"{lam_range[0]:.3f}, {lam_range[1]:.3f}")
    print(f"{name} full share F: {share:.4f}; convergence shift {share-coarse:+.4f}")
    print(f"{name} one-phonon binding from polaron edges: {binding*c:.3f} {unit}")
    print(f"{name} coupling constants: electron {alpha_e:.3f}, hole {alpha_h:.3f}")
    print(f"{name} polaron gap shift: weak {edge_weak*c:.3f}, Feynman {edge_feyn*c:.3f} {unit}")
    print(f"{name} exciton from clamped gap, one-phonon: {line_full*c:.3f} {unit}")
    print(f"{name} same, eps_inf recipe: {-ry_i*c:.3f} {unit}")
    print(f"{name} same, eps_0 recipe, weak edge: {line_static*c:.3f} {unit}")
    print(f"{name} same, eps_0 recipe, Feynman edge: {(-ry_0-edge_feyn)*c:.3f} {unit}")
    print(f"{name} exciton radius: {BOHR_NM*eps_i/mu:.3f} (eps_inf), "
          f"{BOHR_NM*eps_0/mu:.3f} (eps_0) nm")
    print(f"{name} LO phonons per mode at 300 K: {phonons:.4f}")
    print(f"{name} valence plasmon {plasmon:.1f} eV; electronic lag 1-f {lag:.4f}")
    print(f"{name} better constant: {'eps_0 (static)' if f_i > 0.5 else 'eps_inf'}")

print(f"Thermal energy at 300 K: {KB*300*1e3:.2f} meV; at 10 K: {KB*10*1e3:.3f} meV")
print("PASS")
```

It prints:

```
Weighted mean of k^2 (scaled): 3.0000
Crossover LO/binding ratio, one mass infinite: 2.343
Crossover LO/binding ratio, equal masses: 2.508
Full share F at ratio 100, equal masses: 0.9873
GaAs inputs: m_e 0.067, m_h 0.3 (m0); eps_inf 10.9, eps_0 12.9
GaAs inputs: LO energy 36 meV; lattice constant 0.565 nm
GaAs reduced mass 0.0548 m0; s 0.817
GaAs binding with eps_inf: 6.272 meV
GaAs binding with eps_0: 4.478 meV
GaAs LO/binding ratio: 5.7399 (eps_inf), 8.040 (eps_0)
GaAs kernel fraction f: 0.6827 (eps_inf 1s), 0.7441 (eps_0 1s)
GaAs bounds on f (eps_inf 1s): 0.5893 to 0.6907
GaAs self-consistent constant eps*: 12.285
GaAs ratio for m_h = 0.08, 0.5 m0: 8.622, 5.321
GaAs full share F: 0.9267; convergence shift -0.0006
GaAs one-phonon binding from polaron edges: 4.470 meV
GaAs coupling constants: electron 0.072, hole 0.151
GaAs polaron gap shift: weak 8.029, Feynman 8.042 meV
GaAs exciton from clamped gap, one-phonon: -12.499 meV
GaAs same, eps_inf recipe: -6.272 meV
GaAs same, eps_0 recipe, weak edge: -12.507 meV
GaAs same, eps_0 recipe, Feynman edge: -12.520 meV
GaAs exciton radius: 10.532 (eps_inf), 12.464 (eps_0) nm
GaAs LO phonons per mode at 300 K: 0.3306
GaAs valence plasmon 15.6 eV; electronic lag 1-f 0.0016
GaAs better constant: eps_0 (static)
LiF inputs: m_e 0.7, m_h 3.0 (m0); eps_inf 1.93, eps_0 9.0
LiF inputs: LO energy 0.08 eV; lattice constant 0.403 nm
LiF reduced mass 0.5676 m0; s 0.811
LiF binding with eps_inf: 2.073 eV
LiF binding with eps_0: 0.095 eV
LiF LO/binding ratio: 0.0386 (eps_inf), 0.839 (eps_0)
LiF kernel fraction f: 0.0179 (eps_inf 1s), 0.2701 (eps_0 1s)
LiF bounds on f (eps_inf 1s): 0.0096 to 0.0188
LiF self-consistent constant eps*: 1.958
LiF ratio for m_h = 1.0, 10.0 m0: 0.053, 0.033
LiF full share F: 0.2832; convergence shift -0.0000
LiF one-phonon binding from polaron edges: 1.151 eV
LiF coupling constants: electron 4.441, hole 9.194
LiF polaron gap shift: weak 1.091, Feynman 1.330 eV
LiF exciton from clamped gap, one-phonon: -2.241 eV
LiF same, eps_inf recipe: -2.073 eV
LiF same, eps_0 recipe, weak edge: -1.186 eV
LiF same, eps_0 recipe, Feynman edge: -1.426 eV
LiF exciton radius: 0.180 (eps_inf), 0.839 (eps_0) nm
LiF LO phonons per mode at 300 K: 0.0474
LiF valence plasmon 26.0 eV; electronic lag 1-f 0.1879
LiF better constant: eps_inf
Thermal energy at 300 K: 25.85 meV; at 10 K: 0.862 meV
PASS
```
